Effective pumping speed and purge time of a small ALD chamber

**Question**

I have a 2 L chamber for atomic layer deposition (ALD). Its pump is rated at 20 L/s, but the line between chamber and pump has a conductance of only 5 L/s. I need the pumping speed at the chamber and the time constant for purging out a precursor, assuming the chamber gas is well stirred.

Dividing the volume by the pump speed gives 0.1 s. Dividing it by the conductance gives 0.4 s. Adding 20 and 5 to get 25 L/s seems wrong, because a line cannot help the pump. How do I combine the two numbers, and can I use the resulting time constant as my purge time?

**Answer**

Both of your times are useful, but neither is the whole answer. The way to combine them follows from the fact that the same gas passes first through the line and then through the pump.

**The speed at the chamber**

Let p_c be the chamber pressure and p_p the pressure at the pump inlet. I take the gas to be ideal and at one temperature throughout. The throughput Q, meaning pressure times volume flow, then measures the molecular flow and is the same all along the line in steady flow.

The pump speed S is the volume flow at the pump inlet, and the conductance C is the throughput per unit pressure difference:

Q = S p_p

Q = C (p_c − p_p)

Equate the two and collect the terms in p_p:

C p_c − C p_p = S p_p

p_p = p_c C/(S + C)

The effective speed is the volume flow leaving the chamber, measured at the chamber pressure:

S_eff = Q/p_c = S p_p/p_c = S C/(S + C)

Taking the reciprocal gives

1/S_eff = (S + C)/(S C) = 1/S + 1/C

For your numbers,

S_eff = (20 × 5)/(20 + 5) = 4 L/s

This is less than either the pump speed or the conductance, as it must be: both terms on the right of the reciprocal formula are positive. If C is much larger than S, the result approaches S and the line hardly matters. If C is much smaller than S, it approaches C, and a larger pump then brings little.

**The purge time constant**

Suppose nitrogen flows in steadily and holds the total chamber pressure constant. Let p_A be the partial pressure of a dilute precursor. The feed contains no precursor, and for now nothing is released by the walls.

"Stirred" means that the outgoing gas has the same composition as the chamber gas. The precursor's share of the outflow is therefore p_A/p_c, and its throughput is

(p_A/p_c) Q = p_A S_eff

This removal reduces the amount in the chamber, hence the minus sign:

V dp_A/dt = −S_eff p_A

Separate the variables and integrate from the initial value p_A0:

ln(p_A/p_A0) = −S_eff t/V

p_A = p_A0 exp(−t/τ), with τ = V/S_eff

Your chamber therefore has

τ = (2 L)/(4 L/s) = 0.5 s

Inserting the reciprocal formula shows what your two separate times mean:

τ = V/S + V/C = 0.1 s + 0.4 s = 0.5 s

The line contributes four fifths of the total. With V and C fixed, doubling the pump speed reduces τ only to 0.45 s. With V and S fixed, doubling the conductance reduces it to 0.30 s.

**One time constant is not a complete purge**

After 0.5 s, about 37% of the precursor remains. To reduce it by a factor F, set p_A/p_A0 = 1/F:

t = τ ln F

For F = 10,000, this gives

t = 0.5 s × 9.21 = 4.61 s

The factor you need depends on how much leftover precursor the next pulse can tolerate. The time constant alone does not tell you that.

**When is 5 L/s a fixed number?**

As an example, take a chamber pressure of 1 Torr and nitrogen at 300 K. The pump-inlet pressure is then 0.20 Torr and the throughput is 4 Torr L/s, or about 288 sccm referred to 273.15 K and 1 atm.

At these pressures the flow in a line about a centimetre wide is mainly viscous, so its conductance depends on pressure. For slow laminar flow in a round tube of radius r and length L, with gas viscosity η, the local volume flow is −(π r⁴/8η) dp/dx. Multiplying by the local pressure gives the throughput:

Q = −(π r⁴/8η) p dp/dx

Since Q is constant along the tube, integration from chamber to pump gives

Q L = (π r⁴/8η) (p_c² − p_p²)/2

Now factor the difference of squares and write p_mean = (p_c + p_p)/2:

Q = [π r⁴ p_mean/(8ηL)] (p_c − p_p)

The bracket is C. Here p_mean is 0.60 Torr, or 80 Pa. With L = 0.50 m and a rough viscosity of 18 µPa s,

r⁴ = 8ηLC/(π p_mean) = 1.43 × 10⁻⁹ m⁴

so the tube diameter is 12.3 mm. In a steady purge the pressures do not change. If the dilute precursor also leaves the gas viscosity nearly unchanged, C stays close to 5 L/s and the exponential law holds. A different pump or tube would change p_mean, so the doubling figures above, which keep the other quantities fixed, do not carry over exactly to this viscous line. As a test, I integrated the two gas balances with this pressure-dependent line law, starting from 0.05 Torr of precursor in 1 Torr total. The fraction left was 0.3679 after 0.5 s and 1.000 × 10⁻⁴ after 4.61 s, as the formula predicts.

The Reynolds number is 34, which supports laminar flow. Two corrections to the tube formula are small but not negligible. Slip at the wall would raise C by roughly 5.5%. Accelerating the gas between the two ends of the tube takes a pressure difference of about 8.5% of the total drop, which acts to lower C; the Mach number reaches about 0.48 at the pump end. These corrections affect the tube size I calculated. If your 5 L/s was measured at the operating pressures, it already includes them.

In molecular flow, at much lower pressure, C no longer depends on pressure but does depend on molecular mass. You would then need the precursor's own conductance, and its own pump speed if that differs from nitrogen's.

**Pumping down with the nitrogen closed**

This is a different operation. If C stayed fixed, and the gas stored in the line were negligible, the total pressure would obey V dp_c/dt = −S_eff p_c and fall with the same τ. Going from 1 Torr to 0.30 Torr would take 0.60 s.

In the viscous line, however, C falls with the mean pressure. Write C = a p_mean, with a fixed by the tube. Equating line and pump throughput gives

a (p_c² − p_p²)/2 = S p_p

p_p = [−S + √(S² + a² p_c²)]/a

where the positive root is the physical one. Integrating V dp_c/dt = −S p_p with this inlet pressure gives 1.13 s, nearly twice the fixed-C value. This estimate omits slip, which becomes more important as the pressure falls and would shorten the time somewhat.

**How far can you trust this in a real reactor?**

The figures so far assume 300 K everywhere. Suppose instead that the chamber is at 423 K while the line and pump stay at 300 K, with the same chamber pressure and the same number of molecules leaving per second. The chamber then holds fewer molecules by the factor 300/423, and τ becomes 0.355 s.

The stirred assumption needs more care. Take a flat cylindrical chamber of radius R = 10 cm and height 6.37 cm. A rough diffusivity of 0.1 cm²/s at 1 atm becomes D = 76 cm²/s at 1 Torr. The slowest side-to-side concentration difference decays by diffusion in

t_mix = R²/(1.841² D) = 0.39 s

This follows from the diffusion equation: the slowest side-to-side pattern is J₁(kr) cos φ, with J₁ a Bessel function, r the distance from the axis and φ the angle around it, and it decays at the rate D k². No flux through the side wall requires J₁′(kR) = 0, first met at kR = 1.841. This is close to τ, so diffusion alone does not keep the chamber well stirred. The result also depends on the inlet flow pattern, which may mix the gas or sweep it across the chamber without mixing it fully.

A poorly flushed corner shows what can go wrong. Let 0.10 L of the 2 L be a pocket that exchanges gas with the rest at only 0.10 L/s. Its own exchange time is 0.10/0.10 = 1 s, longer than τ. Starting from uniform composition, the main volume now needs 6.96 s to reach one part in 10,000 of its initial precursor concentration, instead of 4.61 s.

Walls can have a similar effect. The smooth chamber wall has an area of 1028 cm². At a rough 10¹⁵ molecules/cm², a full monolayer is 0.319 times the 3.22 × 10¹⁸ precursor molecules initially in the gas. As an illustration, let 1% of a monolayer be loosely bound and leave with a time constant τ_w = 5 s, without sticking again. Relative to the initial gas, this wall load is w₀ = 0.00319. The relative amount n in the gas obeys

dn/dt = −n/τ + (w₀/τ_w) exp(−t/τ_w)

Try a slow part b exp(−t/τ_w). Substitution gives b(1/τ − 1/τ_w) = w₀/τ_w, so

b = w₀ τ/(τ_w − τ) = w₀ × 0.5/4.5 = 3.55 × 10⁻⁴ (using the unrounded w₀)

The initial condition n = 1 then fixes the fast part:

n = (1 − b) exp(−t/τ) + b exp(−t/τ_w)

At 4.61 s, when the fast part has fallen to about 10⁻⁴, the slow part alone is still 3.55 × 10⁻⁴ × exp(−4.61/5) = 1.41 × 10⁻⁴. This is above the target, so the slow part controls the end of the purge, which now takes 6.46 s. The pocket and wall parameters are chosen for illustration, not measured, and your reactor may behave better or worse.

So use 4 L/s and 0.5 s for the gas exchange of the ideal stirred chamber. To set the actual purge time, lengthen the purge at your process temperature until the growth per cycle and the film uniformity stop changing. The remaining values are in the numerical output below.

Computed values

```
Pump speed S: 20.0 L/s
Line conductance C: 5.0 L/s
Chamber volume V: 2.0 L
Effective speed S_eff: 4.000 L/s
Purge time constant tau: 0.500 s
Pump part V/S: 0.100 s
Line part V/C: 0.400 s
Tau from two-volume eigenvalue: 0.50000 s
Tau with doubled pump speed: 0.450 s
Tau with doubled conductance: 0.300 s
Chamber pressure: 1.00 Torr
Pump-inlet pressure: 0.20 Torr
Throughput: 4.00 Torr L/s
Gas, line and pump temperature: 300 K
Nitrogen feed (273.15 K, 1 atm): 288 sccm
Initial precursor pressure: 0.050 Torr
Fraction left after tau (simulation): 0.3679
Target reduction factor: 10000
Ideal time to target: 4.61 s
Fraction left then (simulation): 1.000e-04
Nitrogen viscosity, rough: 18 uPa s
Line length: 0.50 m
Computed line diameter: 12.3 mm
Mean pressure defining C: 0.60 Torr
Reynolds number in line: 34
Mean free path at mean pressure: 84 um
Slip increase of C, estimate: 5.5 %
Mach number at pump end: 0.48
Momentum rise / pressure drop: 8.5 %
Hot chamber temperature: 423 K
Tau with hot chamber, cool line: 0.355 s
Pump-down end pressure: 0.30 Torr
Pump-down time, fixed C: 0.60 s
Pump-down time, viscous C: 1.13 s
Chamber radius: 10.0 cm
Chamber height: 6.37 cm
Diffusivity at 1 atm, rough: 0.10 cm2/s
Diffusivity at chamber pressure: 76 cm2/s
Side-to-side diffusion time: 0.39 s
Pocket volume, part of V: 0.10 L
Pocket exchange flow: 0.10 L/s
Time to target with pocket: 6.96 s
Smooth wall area: 1028 cm2
Monolayer density, rough: 1.0e+15 cm^-2
Initial precursor molecules in gas: 3.22e+18
Full monolayer / initial gas: 0.319
Releasable wall coverage: 1.0 %
Wall release time constant: 5.0 s
Wall load / initial gas: 3.19e-03
Slow-tail amplitude: 3.55e-04
Time to target with wall release: 6.46 s
```
